\section*{Threshold drift and recovery from a map of capture and emission times}

\section{Drift under stress and recovery after it}

When the gate of a silicon-carbide MOSFET is held at a positive bias, electrons from the channel enter traps in the nearby oxide and the threshold voltage rises. When the bias is lowered, some leave within microseconds and others stay for days. A measured drift therefore depends on two times: the stress duration $t_s$ and the delay $t_r$ between the end of stress and the reading. The question is what distribution of traps determines this function of two variables, and how much of it the readings reveal.

The device first rests at a recovery bias $L$ until its traps are in equilibrium. It is then held at a stress bias $H$ for $t_s$ and returned to $L$ for $t_r$. Bias steps are instantaneous, rates are constant at each bias, traps do not influence one another, none are created, and the reading is too brief to disturb them. The drift $\Delta V$ is measured from the rested device. Times inside logarithms are in seconds.

\subsection{The voltage step of a trapped electron}

Let $x$ run from the SiC interface ($x=0$) to the gate ($x=t_{ox}$), with field $F=-d\psi/dx$ and Gauss's law $dF/dx=\rho/\varepsilon_{ox}$. At threshold the surface potential and the field in the semiconductor have fixed values, so $F$ just inside the oxide is fixed too. A sheet of $N$ trapped electrons per area at depth $d$ adds $\rho=-qN\delta(x-d)$, with $q>0$. The field changes by $-qN/\varepsilon_{ox}$ for $x>d$ and not at all for $x<d$. The gate voltage must change by
\begin{equation}
\Delta V=-\int_0^{t_{ox}}\delta F\,dx=\frac{qN(t_{ox}-d)}{\varepsilon_{ox}} .
\label{eq:sheet}
\end{equation}
Electron capture thus raises the threshold. With the charge averaged over the gate area $A$, trap $i$ contributes $\eta_i f_i$, where $f_i$ is its mean occupancy and $\eta_i=q(t_{ox}-d_i)/(\varepsilon_{ox}A)$.

\subsection{One trap through stress and recovery}

An empty trap captures at rate $k_c$ and a filled one emits at rate $k_e$. Hence
\begin{equation}
\frac{df}{dt}=k_c(1-f)-k_ef=-\frac{f-f_\infty}{\tau},\quad
\tau=\frac1{k_c+k_e},\quad f_\infty=\frac{k_c}{k_c+k_e}.
\label{eq:rate}
\end{equation}
Both rates enter $\tau$, because emission also carries the occupancy towards equilibrium. Write $\tau_c$ and $f_H$ for $\tau$ and $f_\infty$ at the stress bias, and $\tau_e$ and $f_L$ for those at the recovery bias. The names capture time and emission time are kept for $\tau_c$ and $\tau_e$, but they are relaxation times.

Starting from $f_0$, the occupancy at the end of stress is $f_H+(f_0-f_H)e^{-t_s/\tau_c}$. Subtracting $f_L$ and writing $f_0-f_H=(f_0-f_L)-(f_H-f_L)$ gives
\begin{equation}
f(t_s)-f_L=(f_H-f_L)\left(1-e^{-t_s/\tau_c}\right)+(f_0-f_L)e^{-t_s/\tau_c}.
\label{eq:stress}
\end{equation}
During recovery this difference is multiplied by $e^{-t_r/\tau_e}$. The rested device has $f_0=f_L$, which removes the last term. A device that has not rested keeps it, and its drift then depends on earlier history.

Sum over traps, with $a=\ln\tau_c$ and $b=\ln\tau_e$, and define the map
\begin{equation}
g(a,b)=\sum_i\eta_i(f_{H,i}-f_{L,i})\,\delta(a-a_i)\,\delta(b-b_i).
\label{eq:map}
\end{equation}
The result is
\begin{equation}
\Delta V(t_s,t_r)=\iint g(a,b)\left(1-e^{-t_s/\tau_c}\right)e^{-t_r/\tau_e}\,da\,db .
\label{eq:main}
\end{equation}
For many traps $g$ becomes a smooth density, in volts per unit area of the $(a,b)$ plane. It does not count traps: one whose equilibrium occupancy is the same at both biases has no weight. The map is non-negative if stress raises every equilibrium occupancy.

Bare rates may replace relaxation times if $k_c\gg k_e$ at $H$ and $k_e\gg k_c$ at $L$; then $\tau_c\simeq1/k_c$, $\tau_e\simeq1/k_e$ and $f_H-f_L\simeq1$. An extreme counterexample has 80 traps whose four rates are drawn independently, uniformly in logarithm between $10^{-4}$ and $10^2\ \mathrm{s^{-1}}$. For $t_s=37$ s and $t_r=5$ s the two-state rate equations give a mean occupancy change of 0.022, as does the relaxation-time formula. Bare rates with complete filling give 0.28. Bias does not favour filling in this ensemble: traps that gain occupancy add 0.065 to the mean, and traps that lose it subtract 0.042. The bare-rate formula makes every change positive and, by ignoring the reverse rates, also overstates the gains.

\subsection{What the readings reveal}

Let $X=\ln t_s$ and $Y=\ln t_r$. The factors in \eqref{eq:main} are smooth steps, $1-\exp(-e^{X-a})$ and $\exp(-e^{Y-b})$. Their derivatives with respect to $X$ and $Y$ are $w(X-a)$ and $-w(Y-b)$, where
\begin{equation}
w(u)=e^u\exp(-e^u),\qquad \int_{-\infty}^{\infty}w\,du=\int_0^\infty e^{-s}ds=1 .
\label{eq:w}
\end{equation}
Differentiating \eqref{eq:main} once in each variable therefore gives
\begin{equation}
M(X,Y)\equiv-\frac{\partial^2\Delta V}{\partial X\,\partial Y}
=\iint g(a,b)\,w(X-a)\,w(Y-b)\,da\,db .
\label{eq:M}
\end{equation}
The mixed derivative is the map blurred along both axes. The substitution $s=e^u$ gives the moments of the blur:
\begin{equation}
\int w(u)e^{ku}du=\int_0^\infty s^ke^{-s}ds=\Gamma(1+k),\quad
\ln\Gamma(1+k)=-\gamma k+\frac{\pi^2}{12}k^2+\dots
\label{eq:gamma}
\end{equation}
The coefficient of $k$ is the mean, and that of $k^2/2$ is the variance. So $w$ has mean $-\gamma=-0.577$ and variance $\pi^2/6=1.645$. On each axis the blurred map lies 0.25 decades too early and has an added standard deviation of 0.56 decades, combined in quadrature with that of $g$. The blurs on the two axes are independent, so the covariance of $a$ and $b$ is unchanged.

Can the blur be undone? Setting $k\to ik$ in \eqref{eq:gamma} gives the Fourier transform $\Gamma(1+ik)$, with
\begin{equation}
|\Gamma(1+ik)|^2=\Gamma(1+ik)\Gamma(1-ik)=\frac{\pi k}{\sinh\pi k}.
\label{eq:fourier}
\end{equation}
This never vanishes for real $k$, so noiseless data over all times fix $g$. But its square root falls as $\sqrt{2\pi|k|}\,e^{-\pi|k|/2}$ at large $|k|$, and dividing by it amplifies noise in fine detail exponentially. Readings with $t_r\to0$ at every $t_s$ determine less: they contain only $\int g\,db$, and say nothing about recovery.

Derivatives of noisy data can be avoided. Integrating \eqref{eq:M} over a rectangle gives its blurred content from four readings:
\begin{equation}
\int_{X_1}^{X_2}\!\!\int_{Y_1}^{Y_2}\!M\,dY\,dX=
\Delta V_{21}-\Delta V_{11}-\Delta V_{22}+\Delta V_{12},
\label{eq:box}
\end{equation}
where $\Delta V_{jk}$ is the drift at the $j$th stress time and $k$th recovery time.

\subsection{Two limits: no correlation and full correlation}

Suppose first that $g=D_0$ is constant for $\tau_1<\tau_c<\tau_2$ and $\tau_3<\tau_e<\tau_4$, and zero elsewhere. With $s=t_s/\tau_c$, $da=-ds/s$, the stress factor is
\begin{equation}
\int_{t_s/\tau_2}^{t_s/\tau_1}\frac{1-e^{-s}}s\,ds
=\mathrm{Ein}(t_s/\tau_1)-\mathrm{Ein}(t_s/\tau_2),
\label{eq:ein}
\end{equation}
where $\mathrm{Ein}(z)=\int_0^z(1-e^{-s})ds/s=\ln z+\gamma+E_1(z)$ and $E_1(z)=\int_z^\infty e^{-s}ds/s$. The same substitution in the recovery integral gives
\begin{equation}
\Delta V=D_0\,[\mathrm{Ein}(t_s/\tau_1)-\mathrm{Ein}(t_s/\tau_2)]\,
[E_1(t_r/\tau_4)-E_1(t_r/\tau_3)].
\label{eq:band}
\end{equation}
For $\tau_1\ll t_s\ll\tau_2$, $E_1(t_s/\tau_1)$ and $\mathrm{Ein}(t_s/\tau_2)$ are small, and the stress factor becomes $\ln(t_s/\tau_1)+\gamma$. For $\tau_3\ll t_r\ll\tau_4$, $E_1(z)\simeq-\ln z-\gamma$ makes the recovery factor $\ln(\tau_4/t_r)-\gamma$. Both laws are logarithmic, and the recovery shape does not depend on $t_s$.

Now let every trap have $\tau_e=r\tau_c$, with a constant weight $D$ per unit $\ln\tau_c$ over a wide band. With $s=1/\tau_c$, $p=t_r/r$ and $P=t_s+t_r/r$,
\begin{align}
\Delta V&=D\int_0^\infty\frac{e^{-ps}-e^{-Ps}}s\,ds
=D\int_p^P\!dv\int_0^\infty e^{-vs}ds\nonumber\\
&=D\ln\frac Pp=D\ln\left(1+\frac{r\,t_s}{t_r}\right).
\label{eq:line}
\end{align}
The second form uses $(e^{-ps}-e^{-Ps})/s=\int_p^Pe^{-vs}dv$. The drift now depends on $t_s/t_r$ alone: a tenfold longer stress needs a tenfold longer recovery to reach the same drift. The law requires the shortest $\tau_c$ to be much less than $t_r/r$ and the longest to be much greater than $t_s+t_r/r$. It fails as $t_r\to0$, where its logarithm diverges but a finite band gives a finite drift.

Between these limits, the effect of correlation follows from the fraction left, $R=\Delta V(t_s,t_r)/\Delta V(t_s,0)$. For $g\geq0$, $R$ is the average of $e^{-t_r/\tau_e}$ over the map weighted by $1-e^{-t_s/\tau_c}$. With $s=1/\tau_c$,
\begin{equation}
\frac{\partial}{\partial s}\ln\left(1-e^{-t_ss}\right)=\frac{t_s}{e^{t_ss}-1},
\label{eq:ratio}
\end{equation}
which decreases as $t_s$ grows. The ratio of the weights for a longer and a shorter stress therefore falls with $s$, that is, rises with $\tau_c$. Longer stress shifts the average towards large $\tau_c$. If traps with larger $\tau_c$ have, on average, a larger $e^{-t_r/\tau_e}$, as in a positively correlated log-normal map, $R$ rises with $t_s$.

\subsection{A log-normal map}

Let $g$ be $V_0$ times a bivariate normal density in $(a,b)$, with means $\mu_c,\mu_e$, standard deviations $\sigma_c,\sigma_e$ and correlation $\kappa$. By \eqref{eq:M}, $M/V_0$ is the density of the sums $a+\xi$ and $b+\xi'$, where $\xi$ and $\xi'$ are independent with density $w$. Integrating $M$ over earlier stress times and later recovery times gives
\begin{equation}
\Delta V=V_0\,\mathrm{Prob}\left(a+\xi<\ln t_s,\ b+\xi'>\ln t_r\right).
\label{eq:prob}
\end{equation}
This is a representation of the integral, not a history of each electron, which may be captured and emitted repeatedly.

For a broad map the sums are nearly normal. Matching their first two moments replaces
\begin{equation}
\mu_j\to\mu_j-\gamma,\qquad \sigma_j^2\to\sigma_j^2+\pi^2/6\quad(j=c,e)
\label{eq:match}
\end{equation}
while keeping the covariance $\kappa\sigma_c\sigma_e$. Equation \eqref{eq:prob} then becomes a bivariate normal probability. Leaving out \eqref{eq:match} amounts to sharp steps: every trap with $\tau_c<t_s$ responds fully, and every one with $\tau_e<t_r$ has recovered.

In this approximation the drift at $t_r=0$ is $V_0\Phi(z)$, with $z=(\ln t_s-\mu_c+\gamma)/S$, $S^2=\sigma_c^2+\pi^2/6$, and $\Phi$ the normal distribution function with density $\phi$. The apparent power-law exponent is
\begin{equation}
n=\frac{d\ln\Delta V}{d\ln t_s}=\frac{\lambda}{S},\quad
\lambda=\frac{\phi}{\Phi},\quad \frac{d\lambda}{dz}=-\lambda(z+\lambda).
\label{eq:n}
\end{equation}
Since $z\Phi+\phi=\int_{-\infty}^z\Phi\,dz'>0$, we have $z+\lambda>0$, so $n$ falls steadily with stress time. A power law fitted to early data overestimates later drift for this map.

\subsection{A silicon-carbide example}

Take a 4H-SiC n-channel device with 50 nm of SiO$_2$, an initial threshold of 3 V, a stress of 15 V and a temperature of 423 K. The map has $V_0=0.5$ V and $\kappa=0.6$. The mean of $\log_{10}(\tau_c/\mathrm s)$ is 3.0 with standard deviation 2.5; for $\tau_e$ the values are 2.0 and 3.0. Equation \eqref{eq:main} gives, in mV:
\begin{center}
\begin{tabular}{lccc}
Stress & $t_r=1$ ms & 1 s & 1000 s\\
1 s & 55 & 25 & 4\\
100 s & 167 & 97 & 25\\
$10^4$ s & 314 & 214 & 75
\end{tabular}
\end{center}

The middle entry can be followed by hand. In decades, \eqref{eq:match} gives means $3-0.25=2.75$ and $2-0.25=1.75$, and standard deviations $\sqrt{2.5^2+0.557^2}=2.56$ and $\sqrt{3^2+0.557^2}=3.05$. The correlation becomes $0.6\times2.5\times3/(2.56\times3.05)=0.58$. A stress of 100 s lies $(2-2.75)/2.56=-0.29$ standard deviations from its mean, and a recovery of 1 s lies $(0-1.75)/3.05=-0.57$ from its own. The joint probability is 0.194, so the drift is $0.194\times500=97$ mV. Over the nine entries the matched form errs by at most 0.4 mV, against 15 mV for sharp steps.

After $10^4$ s of stress, 29 mV is lost before the 1 ms reading, so the drift at the end of stress is 343 mV. The 1 ms reading halves after about 15 s. For readings at a fixed delay of 1 ms, the apparent exponent is 0.301, 0.185 and 0.095 at 1, 100 and $10^4$ s of stress. With correlation, the fraction left after 1 s of recovery rises from 0.35 to 0.62 as stress lengthens from 1 to $10^4$ s. With $\kappa=0$ and all else fixed, it is 0.72 for both.

For stress between 10 and 1000 s and recovery between 0.1 and 10 s, \eqref{eq:box} gives 39.9 mV, while the unblurred map holds 40.0 mV. This agreement is partly accidental. At the centre of the box, the shift and broadening raise the normal exponential by about 6\%, while broadening lowers its prefactor by about 6\%. Elsewhere the two need not cancel.

\subsection{The model beside a real device}

The oxide thickness, gate voltage and temperature are rough typical values for a SiC power MOSFET. The map is chosen, not fitted, and its drift should not be read as that of any product. Real devices break the assumption of independent traps at constant rates. For the $10^4$ s stress read at 1 ms, \eqref{eq:sheet} with a depth of 1.5 nm gives a net trapped density of $1.4\times10^{11}\ \mathrm{cm^{-2}}$. Smeared into a uniform sheet, this charge raises the trap level by $q(d/t_{ox})\Delta V=(1.5/50)\times314=9.4$ meV, against $k_BT=36.5$ meV. By detailed balance, raising the level by $\delta E$ multiplies $k_c/k_e$ by $e^{-\delta E/k_BT}$; how the factor divides between the two rates is not known, so the whole of it is assigned to each time. The capture rate is also taken as proportional to the channel electron density, and hence to the gate overdrive. Adding the relative loss of overdrive, $0.314/12$, gives a shift in $\ln\tau$ of $9.4/36.5+0.026=0.28$. Lengthening all capture times and shortening all emission times by this amount from the outset lowers the drift by about 11 mV, or 3\%. The weights $f_H-f_L$ were held fixed here. To first order, the level shift also lowers each $f_H$ by the fraction $0.26(1-f_H)$, so the 3\% indicates the size of the feedback only if most contributing traps are nearly full under stress.

Heating by 10 K throughout, with a chosen activation energy of 0.6 eV for both times, raises the drift by 8 mV. If instead the spread of times comes from a spread of barriers, $\tau=\tau_0e^{E_a/k_BT}$ with $\tau_0$ between $10^{-9}$ and $10^{-13}$ s, the mean barrier for $\tau_c$ is 1.0 to 1.3 eV and the rise is 18 to 22 mV. At the spacing $N^{-1/2}=27$ nm of the trapped electrons, the Coulomb energy of a pair is 14 meV in uniform oxide, without the screening by the nearby SiC, and 0.09 meV if the channel screens as a perfect conductor; closer pairs interact more strongly. Summed over randomly placed charges, this screened interaction is the level shift found above. The 9.4 meV is its mean, three quarters of it from neighbours within 5 nm, while the median trap sees under 2 meV. Averaged over this spread of shifts, the loss of drift is still about 10 mV. The nominal oxide field of 3 MV/cm is about 0.3 of a rough breakdown field. A tunnelling estimate with image lowering, but no trap-assisted path, injects of order $10^{-4}$ electrons per trapped electron during the stress; this is for a rough barrier of 2.7 eV and a tunnelling mass of $0.42\,m_e$. The number grows about sixteenfold for each 0.1 eV taken off the barrier, reaching about 0.2 at 2.4 eV, and by a similar factor for a 10\% higher field, so its smallness is not assured. For a gate area of 0.1 mm$^2$, the relative number fluctuation is also about $10^{-4}$; it grows as the inverse square root of the area.

The omissions not sized here include the creation of new traps, and repeated gate switching, for which the single stress and recovery of \eqref{eq:main} is not the bias history. The main values behind this example are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
oxide thickness 50 nm, trap depth 1.5 nm
gate stress 15 V, initial threshold 3 V
temperature 423 K, kT 36.5 meV
total map weight 0.50 V, correlation 0.6
mean log10(tau/s): capture 3.0, emission 2.0
spread: capture 2.5, emission 3.0 decades
drift in mV read after 1 ms, 1 s, 1000 s of recovery:
  stress 1 s: 54.9, 24.7, 4.3
  stress 100 s: 166.9, 96.9, 25.1
  stress 10000 s: 314.3, 214.2, 75.4
largest error, sharp steps: 14.84 mV
largest error, matched normal: 0.37 mV
apparent exponent at 1, 100, 10000 s (read at 1 ms): 0.301, 0.185, 0.095
time to halve the 1 ms reading after 10000 s: 14.9 s
lost before the 1 ms reading: 29.19 mV
fraction left after 1 s recovery, stress 1 s and 10000 s:
  uncorrelated map 0.717, 0.717
  correlated map 0.350, 0.624
box: stress 10 to 1000 s, recovery 0.1 to 10 s
  from drift data 39.86 mV, true map 39.98 mV
blur: mean shift -0.5772 in ln(time), -0.251 decades
blur: added variance 1.6449 in ln(time) squared
blur: standard deviation 0.557 decades
80 random traps, mean occupancy change: exact 0.0223
  relaxation-time map 0.0223, bare rates 0.2817
correlated band, r=3, ts=100 s, tr=2 s: integral 5.0173
  logarithmic law 5.0173 (both in units of D)
neglected effects, for 10000 s stress read at 1 ms:
  net trapped electrons 1.4e+11 per cm2
  trap level shift by feedback 9.43 meV
  feedback shift of ln(tau) 0.285
  drift change by feedback -10.91 mV
  mean trap spacing 26.8 nm
  pair energy: bare 13.80 meV, screened 0.086 meV
  heating 10 K, activation energy 0.6 eV: drift change 7.92 mV
  oxide field V/t 3.0 MV/cm, 0.30 of a rough 10 MV/cm breakdown field
  tunnel barrier 2.7 eV, mass 0.42 m_e
  gate current estimate 1.4e-16 A/cm2
  injected over trapped electrons 6.2e-05
  number fluctuation, gate area 0.1 mm2: 8.5e-05
\end{verbatim}
